# Gate capacitance from linear response or differences of gate charge: a program that tests the result

```python
"""
Result under test: for a discrete Schrodinger-Poisson model of a film between
two tied gates, the quasi-static capacitance is
    C = dQ/dV = sum(b) - b.(A+K)^-1.b
A: Poisson matrix, b: coupling of nodes to the gates, V: gate voltage,
K = dN/dphi: nonlocal response of the electrons N per node to the potential phi.
The error of C at an imperfectly converged phi is compared with that of
central differences of separately converged gate charges Q.
Internal units: nm, eV, V, elementary charges. Fermi level = 0.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.special import expit

Q_E = sc.e
EPS0 = sc.epsilon_0 / Q_E * 1e-9               # e/(V nm)
HB = sc.hbar**2 / (2 * sc.m_e) / Q_E * 1e18    # hbar^2/2m0 in eV nm^2
TEMP = 300.0
KT = sc.k * TEMP / Q_E                         # eV
TO_MICRO = Q_E * 1e14 * 1e6                    # e/nm^2 -> uC/cm^2
# Round model inputs, rough typical values of a silicon nanosheet
FILM, OXIDE = 6.0, 2.0                         # nm
EPS_FILM, EPS_OX = 11.7, 3.9
BAND_OFFSET = 0.5                              # band edge at phi=0, eV
VALLEYS = [(0.92, 0.19, 2), (0.19, 0.42, 4)]   # m_z, m_dos, valley count
BARRIER, MASS_OX = 3.1, 0.5                    # only for neglected effects
GAP, NONPARABOLIC = 1.12, 0.5                  # eV, 1/eV
N_OCC = 14                                     # states that may hold electrons


class Sheet:
    def __init__(self, h, penetrate=False):
        self.h = h
        n_ox, n_film = round(OXIDE / h), round(FILM / h)
        link = np.arange(2 * n_ox + n_film)
        film = (link >= n_ox) & (link < n_ox + n_film)
        eps = np.where(film, EPS_FILM, EPS_OX) * EPS0 / h
        self.diag, self.off = eps[:-1] + eps[1:], -eps[1:-1]
        self.A = (np.diag(self.diag) + np.diag(self.off, 1)
                  + np.diag(self.off, -1))
        self.b = np.zeros(len(link) - 1)
        self.b[0], self.b[-1] = eps[0], eps[-1]
        self.surface = n_ox - 1                # node on the film-oxide interface
        inside = film[:-1] & film[1:]
        nodes = np.arange(len(inside)) if penetrate else np.where(inside)[0]
        self.wave = slice(nodes[0], nodes[-1] + 1)
        fraction = 0.5 * (film[:-1].astype(float) + film[1:])
        edge = BAND_OFFSET + BARRIER * (1 - fraction)
        self.kinetic = []
        for mz, mdos, count in VALLEYS:
            inv = np.where(film, 1 / mz, 1 / MASS_OX)
            d = HB * (inv[:-1] + inv[1:]) / h**2 + edge
            o = -HB * inv[nodes[0] + 1:nodes[-1] + 1] / h**2
            dos = count * mdos / (2 * np.pi * HB)   # spin included
            self.kinetic.append((d[self.wave], o, dos))

    def density_local(self, phi):
        """Electrons per node and the purely local response estimate."""
        n, loc = np.zeros_like(phi), np.zeros_like(phi)
        for d, o, dos in self.kinetic:
            e, psi = eigh_tridiagonal(d - phi[self.wave], o, select='i',
                                      select_range=(0, N_OCC - 1))
            n[self.wave] += psi**2 @ (dos * KT * np.logaddexp(0, -e / KT))
            loc[self.wave] += psi**2 @ (dos * expit(-e / KT))
        return n, loc

    def response(self, phi, rigid=False):
        """Electrons per node and the response matrix K."""
        n, K = np.zeros_like(phi), np.zeros_like(self.A)
        for d, o, dos in self.kinetic:
            H = np.diag(d - phi[self.wave]) + np.diag(o, 1) + np.diag(o, -1)
            e, psi = np.linalg.eigh(H)
            F = dos * KT * np.logaddexp(0, -e / KT)
            gap = e[:N_OCC, None] - e[None, :]
            mid = 0.5 * (e[:N_OCC, None] + e[None, :])
            close = np.abs(gap) < 1e-6
            w = np.where(close, dos * expit(-mid / KT),
                         -(F[:N_OCC, None] - F[None, :])
                         / np.where(close, 1.0, gap))
            w[:, N_OCC:] *= 2                  # both orders of each mixed pair
            if rigid:
                w = w * np.eye(*w.shape)
            P = (psi[:, :N_OCC, None] * psi[:, None, :]).reshape(len(e), -1)
            K[self.wave, self.wave] += (P * w.ravel()) @ P.T
            n[self.wave] += psi**2 @ F
        return n, K

    def newton(self, V, start=None):
        phi = np.full(len(self.b), min(V, 0.45)) if start is None else start.copy()
        for _ in range(100):
            n, K = self.response(phi)
            step = np.linalg.solve(self.A + K, self.b * V - self.A @ phi - n)
            size = np.max(np.abs(step))
            phi += step * min(1.0, 0.2 / max(size, 1e-300))
            if size < 1e-10:
                return phi
        raise AssertionError("Newton iteration did not converge")

    def damped(self, V, start, tol):
        """Half-damped iteration with local response, stopped at tol."""
        phi = start.copy()
        for it in range(1, 301):
            n, loc = self.density_local(phi)
            band = np.zeros((2, len(phi)))
            band[0, 1:], band[1] = self.off, self.diag + loc
            step = 0.5 * solveh_banded(band, self.b * V - self.A @ phi - n)
            phi += step
            if np.max(np.abs(step)) < tol:
                return phi, it
        raise AssertionError("damped iteration did not converge")

    def charge(self, V, phi):
        return float(self.b @ (V - phi))

    def cap_from(self, K):
        return float(self.b.sum() - self.b @ np.linalg.solve(self.A + K, self.b))

    def cap(self, phi):
        return self.cap_from(self.response(phi)[1])


def show(label, value, unit="", fmt=".5g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def rms(x):
    return float(np.sqrt(np.mean(np.square(x))))


rng = np.random.default_rng(12)
dev = Sheet(0.1)
c_gates = 2 * EPS_OX * EPS0 / OXIDE
print(f"film {FILM} nm, oxide {OXIDE} nm each side, T {TEMP} K, mesh {dev.h} nm")
print(f"permittivities {EPS_FILM}, {EPS_OX}; band offset {BAND_OFFSET} eV")
print("valleys (m_z, m_dos, count):", VALLEYS)
show("thermal energy kT", KT * 1e3, "meV")
show("oxide capacitance, both gates", c_gates * TO_MICRO, "uF/cm2")

# Response matrix against numerical derivatives of the density
phi_strong = dev.newton(1.2)
trial = rng.uniform(-1, 1, len(dev.b))
t = 1e-5
numeric = (dev.density_local(phi_strong + t * trial)[0]
           - dev.density_local(phi_strong - t * trial)[0]) / (2 * t)
formula = dev.response(phi_strong)[1] @ trial
k_error = np.max(np.abs(numeric - formula)) / np.max(np.abs(formula))
assert k_error < 1e-6
show("response matrix, relative test error", k_error, "", ".1e")

# Capacitance against differences of tightly converged charges
worst = 0.0
for V in (0.40, 0.55, 0.80, 1.20):
    phi = dev.newton(V)
    n, K = dev.response(phi)
    C = dev.cap_from(K)
    slopes = []
    for d in (0.004, 0.002):
        qp = dev.charge(V + d, dev.newton(V + d, phi))
        qm = dev.charge(V - d, dev.newton(V - d, phi))
        slopes.append((qp - qm) / (2 * d))
    reference = (4 * slopes[1] - slopes[0]) / 3
    worst = max(worst, abs(C / reference - 1))
    assert abs(C / reference - 1) < 2e-6 and 0 < C < c_gates
    assert abs(dev.charge(V, phi) - n.sum()) < 1e-9
    print(f"V {V:.2f} V: electrons {n.sum()*1e14:.4e} /cm2, "
          f"C {C*TO_MICRO:.6f} uF/cm2")
show("largest relative gap to Richardson difference", worst, "", ".1e")

# Dilute limit and the two forms of C
phi_low = dev.newton(0.2)
n_low, K_low = dev.response(phi_low)
C_low = dev.cap_from(K_low)
C_charge = float((K_low @ np.linalg.solve(dev.A + K_low, dev.b)).sum())
assert abs(C_low / C_charge - 1) < 1e-6
assert abs(C_charge * KT / n_low.sum() - 1) < 1e-3
show("V 0.20 V: C kT/(e^2 N)", C_charge * KT / n_low.sum(), "", ".6f")
edge_low = BAND_OFFSET - np.mean(phi_low[dev.wave])
show("V 0.20 V: hole/electron ratio, estimate",
     np.exp(-(GAP - 2 * edge_low) / KT), "", ".1e")

# Cheaper response models
for V in (0.55, 1.20):
    phi = dev.newton(V)
    full = dev.cap(phi)
    rigid = dev.cap_from(dev.response(phi, rigid=True)[1])
    local = dev.cap_from(np.diag(dev.density_local(phi)[1]))
    assert rigid < full
    print(f"V {V:.2f} V: C error, rigid waves {100*(rigid/full-1):.3f} %, "
          f"local response {100*(local/full-1):.3f} %")

# Noise study on the knee of the capacitance curve
V0, SAMPLES = 0.55, 40
phi0 = dev.newton(V0)
C0, Q0 = dev.cap(phi0), dev.charge(V0, phi0)
d = 0.005
Q3 = (dev.cap(dev.newton(V0 + d, phi0)) - 2 * C0
      + dev.cap(dev.newton(V0 - d, phi0))) / d**2
scatter = dev.newton(V0 + 0.1, phi0) - dev.newton(V0 - 0.1, phi0)
show("V 0.55 V: gate charge", Q0 * TO_MICRO, "uC/cm2", ".6f")
show("V 0.55 V: third derivative of Q", Q3 * TO_MICRO, "uF/(cm2 V2)")


def offsets():
    return rng.uniform(-0.5, 0.5, SAMPLES)


def loose(V, tol, shifts):
    base = dev.newton(V, phi0)
    runs = [dev.damped(V, base + s * scatter, tol) for s in shifts]
    return [r[0] for r in runs], float(np.mean([r[1] for r in runs]))


def difference_error(step, tol, shifts_up, shifts_down):
    up = [dev.charge(V0 + step, p) for p in loose(V0 + step, tol, shifts_up)[0]]
    dn = [dev.charge(V0 - step, p) for p in loose(V0 - step, tol, shifts_down)[0]]
    return rms((np.array(up) - np.array(dn)) / (2 * step) - C0)


summary = []
for tol, multiples in ((1e-4, (0.2, 0.5, 1.0, 2.0)), (1e-6, (1.0,))):
    states, iterations = loose(V0, tol, offsets())
    eta = float(np.std([dev.charge(V0, p) for p in states]))
    direct, polished = [], []
    for p in states:
        n, K = dev.response(p)
        direct.append(dev.cap_from(K) - C0)
        better = p + np.linalg.solve(dev.A + K, dev.b * V0 - dev.A @ p - n)
        polished.append(dev.cap(better) - C0)
    best_step = (3 * eta / abs(Q3))**(1 / 3)
    print(f"stop at {tol:.0e} V: mean iterations {iterations:.1f}, "
          f"charge noise {eta*TO_MICRO:.3e} uC/cm2")
    show("  predicted best step", best_step * 1e3, "mV", ".3f")
    for m in multiples:
        step = m * best_step
        measured = difference_error(step, tol, offsets(), offsets())
        predicted = np.hypot(Q3 * step**2 / 6, eta / (np.sqrt(2) * step))
        assert 0.6 < measured / predicted < 1.6
        print(f"  step {step*1e3:.3f} mV: difference error {100*measured/C0:.4f} %"
              f", predicted {100*predicted/C0:.4f} %")
        if m == 1.0:
            at_best = measured
        if m == 0.2:
            same = offsets()
            correlated = difference_error(step, tol, same, same)
            assert correlated < measured
            show("  same step, equal starting offsets", 100 * correlated / C0, "%")
    assert rms(direct) < at_best
    assert rms(polished) < 0.05 * rms(direct)
    show("  linearized C, rms error", 100 * rms(direct) / C0, "%", ".3e")
    show("  after one Newton step", 100 * rms(polished) / C0, "%", ".1e")
    show("  best difference error / linearized error", at_best / rms(direct),
         "", ".2f")
    summary.append((eta, at_best, rms(direct)))
(eta1, fd1, lin1), (eta2, fd2, lin2) = summary
power_fd = np.log(fd1 / fd2) / np.log(eta1 / eta2)
power_lin = np.log(lin1 / lin2) / np.log(eta1 / eta2)
assert 0.55 < power_fd < 0.78 and 0.75 < power_lin < 1.25
print(f"power of charge noise: difference {power_fd:.3f}, linearized {power_lin:.3f}")

# Mesh convergence and wavefunction penetration in strong inversion
mesh = {}
for h in (0.1, 0.05, 0.025):
    s = Sheet(h)
    mesh[h] = s.cap(s.newton(1.2))
shift1, shift2 = mesh[0.05] - mesh[0.1], mesh[0.025] - mesh[0.05]
assert abs(shift2) < 0.5 * abs(shift1) and abs(shift1) < 0.01 * mesh[0.05]
print(f"V 1.20 V: mesh shift of C, 0.1 to 0.05 nm {100*shift1/mesh[0.05]:.4f} %, "
      f"0.05 to 0.025 nm {100*shift2/mesh[0.05]:.4f} %")
soft = Sheet(0.05, penetrate=True)
C_soft = soft.cap(soft.newton(1.2))
assert C_soft > mesh[0.05]
show("V 1.20 V: C change by oxide penetration", 100 * (C_soft / mesh[0.05] - 1), "%",
     ".3f")

# Rough sizes of other neglected effects in strong inversion
n_strong, K_strong = dev.response(phi_strong)
C_strong, N_strong = dev.cap_from(K_strong), float(n_strong.sum())
phi_s = phi_strong[dev.surface]
kin_d, kin_o, _ = dev.kinetic[0]
E1 = eigh_tridiagonal(kin_d - phi_strong[dev.wave], kin_o, select='i',
                      select_range=(0, 0), eigvals_only=True)[0]
above_edge = E1 - (BAND_OFFSET - phi_s)
x = np.linspace(0, OXIDE, 401)
height = BARRIER + BAND_OFFSET - (phi_s + (1.2 - phi_s) * x / OXIDE) - E1
assert height.min() > 0
kappa = np.sqrt(MASS_OX * height / HB)
action = np.sum(0.5 * (kappa[1:] + kappa[:-1]) * np.diff(x))
attempts = 2 * above_edge * Q_E / sc.h
leak = Q_E * N_strong * 1e14 * attempts * np.exp(-2 * action)
corner = 2 * leak / 1.2 / (2 * np.pi * C_strong * TO_MICRO * 1e-6)
peak = n_strong.max() / dev.h
v_x = -(1 / (4 * np.pi * EPS0 * EPS_FILM)) * (3 * peak / 2 / np.pi)**(1 / 3)
show("V 1.20 V: oxide field", 10 * (1.2 - phi_s) / OXIDE, "MV/cm", ".3f")
show("V 1.20 V: tunnel current per gate, rough", leak, "A/cm2", ".1e")
show("V 1.20 V: leakage corner frequency, rough", corner, "Hz", ".1e")
show("V 1.20 V: exchange potential at peak, rough", v_x * 1e3, "meV", ".2g")
show("V 1.20 V: C change by exchange, rough",
     -100 * C_strong * v_x / (3 * N_strong), "%", ".2g")
show("V 1.20 V: nonparabolic change of state density, upper estimate",
     200 * NONPARABOLIC * (above_edge + KT), "%", ".2g")
print("done: every assertion held")
```

Running it gives:

```
film 6.0 nm, oxide 2.0 nm each side, T 300.0 K, mesh 0.1 nm
permittivities 11.7, 3.9; band offset 0.5 eV
valleys (m_z, m_dos, count): [(0.92, 0.19, 2), (0.19, 0.42, 4)]
thermal energy kT: 25.852 meV
oxide capacitance, both gates: 3.4531 uF/cm2
response matrix, relative test error: 1.2e-09
V 0.40 V: electrons 9.4149e+10 /cm2, C 0.478845 uF/cm2
V 0.55 V: electrons 1.4294e+12 /cm2, C 2.069028 uF/cm2
V 0.80 V: electrons 5.1350e+12 /cm2, C 2.549617 uF/cm2
V 1.20 V: electrons 1.1798e+13 /cm2, C 2.753798 uF/cm2
largest relative gap to Richardson difference: 3.1e-07
V 0.20 V: C kT/(e^2 N): 0.999881
V 0.20 V: hole/electron ratio, estimate: 1.8e-09
V 0.55 V: C error, rigid waves -0.196 %, local response 0.309 %
V 1.20 V: C error, rigid waves -1.389 %, local response 1.072 %
V 0.55 V: gate charge: 0.229015 uC/cm2
V 0.55 V: third derivative of Q: -49.296 uF/(cm2 V2)
stop at 1e-04 V: mean iterations 9.1, charge noise 5.205e-03 uC/cm2
  predicted best step: 68.167 mV
  step 13.633 mV: difference error 13.4404 %, predicted 13.0476 %
  same step, equal starting offsets: 0.076349 %
  step 34.083 mV: difference error 5.6201 %, predicted 5.2393 %
  step 68.167 mV: difference error 3.2346 %, predicted 3.1960 %
  step 136.334 mV: difference error 8.0259 %, predicted 7.4952 %
  linearized C, rms error: 2.115e-02 %
  after one Newton step: 9.0e-06 %
  best difference error / linearized error: 152.94
stop at 1e-06 V: mean iterations 15.9, charge noise 4.860e-05 uC/cm2
  predicted best step: 14.354 mV
  step 14.354 mV: difference error 0.1460 %, predicted 0.1417 %
  linearized C, rms error: 2.116e-04 %
  after one Newton step: 9.3e-10 %
  best difference error / linearized error: 689.95
power of charge noise: difference 0.663, linearized 0.985
V 1.20 V: mesh shift of C, 0.1 to 0.05 nm -0.0099 %, 0.05 to 0.025 nm -0.0025 %
V 1.20 V: C change by oxide penetration: 1.658 %
V 1.20 V: oxide field: 2.737 MV/cm
V 1.20 V: tunnel current per gate, rough: 6.1e-03 A/cm2
V 1.20 V: leakage corner frequency, rough: 5.9e+02 Hz
V 1.20 V: exchange potential at peak, rough: -29 meV
V 1.20 V: C change by exchange, rough: 1.4 %
V 1.20 V: nonparabolic change of state density, upper estimate: 16 %
done: every assertion held
```
